**Kink-pair nucleation and the speed of a crystal step**

The program tests \(v=a\sqrt{2Ju}\), where \(a\) is the row spacing, \(J\) the nucleation rate of kink pairs per length of edge, and \(u\) the speed of one kink. For an unbounded, initially straight step it finds the added rows as the longest chain of random nuclei. It asserts that the mean lies within a derived finite-time bound and, for the longer run, within 2% of the law; the output shows 992.0 rows against 1000. A separate simulation uses only the height rule on a ring, and its speeds are asserted to agree within 2% with a Bessel-function formula. The program also asserts the distribution of pair numbers, the variance of the edge profile, and the mean maximum of closed random walks, the last by complete enumeration. For assumed round values of \(J\) and \(u\), with the lattice spacing of TiN(001), it prints a step speed of 16.96 nm/s and a mean kink spacing of 50 nm. These figures hold only where thermal kinks are sparse beside the driven ones. At 700 K the two densities are equal at a kink energy of about 0.33 eV, and the program assumes 0.4 and 0.5 eV. For a real [100] step on TiN(001) the energy may be only about 0.1 eV; thermal kinks would then far outnumber the driven ones, and the law would not apply. The program then sizes thermal kinks, nucleus width, random attachment, precursor depletion, edge roughness and finite segment length.

## Verification by program

```python
"""
Result under test: a straight crystal step advances at v = a*sqrt(2*J*u).
a   row spacing (nm)
J   nucleation rate of kink pairs per length of edge (1/(nm s))
u   speed of one kink along the edge (nm/s)
rho density of right-moving kinks, equal to that of left-moving ones (1/nm)
On a ring of length L the speed is multiplied by I1(z)/I0(z), z = 2*rho*L.
The simulations use only the height rule: a nucleus raises the edge by one
row at its position, and the raised level spreads both ways at speed u.
"""
from bisect import bisect_left
from collections import deque
from itertools import combinations
from math import comb, exp, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.special import gammaln, ive

rng = np.random.default_rng(20)

# Assumed round parameters with the lattice spacing of a [100] step on TiN(001);
# the law needs thermal kinks to be sparse, which a real [100] step may not meet
lattice = 0.424            # nm, also the length of one TiN unit on the edge
a = lattice / 2            # nm
J = 0.8                    # 1/(nm s)
u = 4000.0                 # nm/s
temperature = 700.0        # K
terrace = 20.0             # nm
pressure_torr = 0.01       # TiCl4 partial pressure
trapping = 0.1             # assumed fraction of impinging TiCl4 that is usable

row_rate = sqrt(2 * J * u)
rho = sqrt(J / (2 * u))
v = a * row_rate


def ring_factor(z):
    return ive(1, z) / ive(0, z)


def straight_start_height(duration):
    """Rows added at one point of an unbounded, initially straight step:
    longest chain of nuclei in the backward cone of that point."""
    number = rng.poisson(J * u * duration**2)
    age = duration * np.sqrt(rng.random(number))
    x = u * age * (2 * rng.random(number) - 1)
    t = duration - age
    p, q = u * t + x, u * t - x
    tails = []
    for value in q[np.argsort(p)].tolist():
        place = bisect_left(tails, value)
        if place == len(tails):
            tails.append(value)
        else:
            tails[place] = value
    return len(tails)


def grow(length, events, ring=True, sample_every=0, grid_size=1500):
    """Height-rule growth on a ring or on a segment with absorbing ends.
    Returns rows per second and sampled (pair number, half-ring difference)."""
    reach_time = (length / 2 if ring else length) / u
    times = np.cumsum(rng.exponential(1 / (J * length), events)).tolist()
    places = (length * rng.random(events)).tolist()
    recent = deque()
    base = 0                       # highest level that already covers everything
    samples = []
    grid = (np.arange(grid_size) + 0.5) * length / grid_size
    for k in range(events):
        t, x = times[k], places[k]
        while recent and t - recent[0][0] >= reach_time:
            base = max(base, recent.popleft()[2])
        if sample_every and k > 200 and k % sample_every == 0:
            profile = np.full(grid_size, base)
            if recent:
                data = np.array(recent)
                distance = np.abs(grid[None, :] - data[:, 1:2])
                distance = np.minimum(distance, length - distance)
                seen = distance <= u * (t - data[:, 0:1])
                levels = np.where(seen, data[:, 2:3], base).max(axis=0)
                profile = np.maximum(profile, levels)
            pairs = np.abs(profile - np.roll(profile, 1)).sum() / 2
            samples.append((pairs, profile[0] - profile[grid_size // 2]))
        height = base
        for t_old, x_old, h_old in recent:
            if h_old > height:
                d = abs(x - x_old)
                if ring and d > length / 2:
                    d = length - d
                if d <= u * (t - t_old):
                    height = h_old
        recent.append((t, x, height + 1))
    return base / times[-1], np.array(samples)


print(f"row spacing a = {a:.3f} nm; TiN unit length = {lattice:.3f} nm")
print(f"nucleation rate J = {J:.2f} 1/(nm s); kink speed u = {u:.0f} nm/s")
print(f"density of each kind of kink rho = {rho:.4f} 1/nm")
print(f"mean spacing of all kinks = {1 / (2 * rho):.1f} nm")
print(f"row rate sqrt(2Ju) = {row_rate:.2f} 1/s")
print(f"step speed v = {v:.2f} nm/s = {v * 0.06:.3f} um/min")

# Unbounded straight step: longest chains against the square-root law
for duration, runs in ((1.25, 40), (12.5, 5)):
    heights = [straight_start_height(duration) for _ in range(runs)]
    mean_height = float(np.mean(heights))
    expected = row_rate * duration
    ring_length = 2 * u * duration
    z = 2 * rho * ring_length
    mean_pairs = rho * ring_length * ring_factor(z)
    log_ratio = (mean_pairs * np.log(4) + 2 * gammaln(mean_pairs + 1)
                 - gammaln(2 * mean_pairs + 1))
    bound = (exp(log_ratio) - 1) / 2
    # the bound holds for the ensemble mean; its margin exceeds sampling noise
    assert abs(mean_height - expected * ring_factor(z)) < bound
    print(f"straight start, {duration:.2f} s, {runs} runs: "
          f"simulated {mean_height:.1f} rows, law {expected:.1f} rows")
    print(f"  proved bound on the difference = {bound:.1f} rows; "
          f"simulated/law = {mean_height / expected:.4f}")
assert abs(mean_height / expected - 1) < 0.02   # finite-time lag remains

# Mean maximum of closed random walks, by complete enumeration
for n in (2, 4, 6):
    total = 0
    for ups in combinations(range(2 * n), n):
        steps = -np.ones(2 * n, dtype=int)
        steps[list(ups)] = 1
        total += max(0, int(np.cumsum(steps).max()))
    enumerated = total / comb(2 * n, n)
    assert abs(enumerated - (4**n / comb(2 * n, n) - 1) / 2) < 1e-12
print(f"mean maximum of closed walk, 12 steps = {enumerated:.4f} rows")

# Ring speeds
for z in (1.0, 3.0, 6.0):
    length = z / (2 * rho)
    rate, _ = grow(length, 120000)
    simulated = rate / row_rate
    assert abs(simulated / ring_factor(z) - 1) < 0.02   # sampling noise
    print(f"ring {length:.0f} nm: speed/v simulated {simulated:.4f}, "
          f"formula {ring_factor(z):.4f}")

# Stationary kink statistics on a ring
z = 4.0
length = z / (2 * rho)
_, samples = grow(length, 120000, sample_every=15)
pairs = np.rint(samples[:, 0]).astype(int)
numbers = np.arange(40)
weights = np.exp(2 * numbers * np.log(rho * length) - 2 * gammaln(numbers + 1))
weights /= weights.sum()
print(f"pair-number distribution on a ring of {length:.0f} nm:")
for n in range(5):
    observed = float(np.mean(pairs == n))
    assert abs(observed - weights[n]) < 0.025           # sampling noise
    print(f"  P({n}) simulated {observed:.3f}, formula {weights[n]:.3f}")
mean_formula = rho * length * ring_factor(z)
assert abs(pairs.mean() - mean_formula) < 0.05
half_variance = float(np.mean(samples[:, 1]**2))
assert abs(half_variance - mean_formula / 2) < 0.07
print(f"mean pair number: simulated {pairs.mean():.3f}, "
      f"formula {mean_formula:.3f}")
print(f"half-ring height variance: simulated {half_variance:.3f}, "
      f"formula {mean_formula / 2:.3f} rows^2")

# Film growth and sizes of neglected effects
film_rate = a * v / terrace
print(f"terrace width = {terrace:.0f} nm; "
      f"film growth rate = {film_rate * 60:.1f} nm/min")
kT = const.k * temperature / const.e
print(f"temperature = {temperature:.0f} K; kT = {kT:.4f} eV")
for kink_energy in (0.4, 0.5):
    thermal = 2 * exp(-kink_energy / kT) / lattice
    print(f"kink energy {kink_energy:.1f} eV: thermal/driven kink density = "
          f"{thermal / (2 * rho):.3f}")
print(f"share of advance laid down by nuclei of one unit = "
      f"{100 * J * lattice / row_rate:.2f} %")
lifetime = rho / J
path = u * lifetime
print(f"mean kink lifetime = {lifetime * 1000:.1f} ms; "
      f"mean path = {path:.1f} nm")
print(f"spread of that path by random attachment = "
      f"{sqrt(lattice * path):.1f} nm")
mass = (47.867 + 4 * 35.45) * const.atomic_mass
flux = (pressure_torr * const.torr
        / sqrt(2 * pi * mass * const.k * temperature)) * 1e-18
consumption = v / (terrace * a * lattice)
kink_uptake = u / lattice
radius = sqrt(kink_uptake / (trapping * flux * pi))
print(f"TiCl4 pressure = {pressure_torr:.2f} Torr; "
      f"impingement = {flux:.0f} 1/(nm^2 s)")
print(f"TiN units built in = {consumption:.2f} 1/(nm^2 s); "
      f"fraction of impingement = {100 * consumption / flux:.3f} %")
print(f"uptake of one kink = {kink_uptake:.0f} units/s")
print(f"usable fraction {trapping:.1f}: radius of area feeding a kink = "
      f"{radius:.2f} nm")
print(f"rms edge displacement between points 1000 nm apart = "
      f"{a * sqrt(2 * rho * 1000):.2f} nm")
segment = 500.0
segment_rate, _ = grow(segment, 100000, ring=False)
assert 0.5 < segment_rate / row_rate < 1.0
print(f"segment of {segment:.0f} nm with absorbing ends: "
      f"simulated speed/v = {segment_rate / row_rate:.3f}")
print("verified")
```

Printed output:

```
row spacing a = 0.212 nm; TiN unit length = 0.424 nm
nucleation rate J = 0.80 1/(nm s); kink speed u = 4000 nm/s
density of each kind of kink rho = 0.0100 1/nm
mean spacing of all kinks = 50.0 nm
row rate sqrt(2Ju) = 80.00 1/s
step speed v = 16.96 nm/s = 1.018 um/min
straight start, 1.25 s, 40 runs: simulated 97.7 rows, law 100.0 rows
  proved bound on the difference = 8.4 rows; simulated/law = 0.9768
straight start, 12.50 s, 5 runs: simulated 992.0 rows, law 1000.0 rows
  proved bound on the difference = 27.5 rows; simulated/law = 0.9920
mean maximum of closed walk, 12 steps = 1.7165 rows
ring 50 nm: speed/v simulated 0.4472, formula 0.4464
ring 150 nm: speed/v simulated 0.8077, formula 0.8100
ring 300 nm: speed/v simulated 0.9109, formula 0.9124
pair-number distribution on a ring of 200 nm:
  P(0) simulated 0.085, formula 0.088
  P(1) simulated 0.352, formula 0.354
  P(2) simulated 0.357, formula 0.354
  P(3) simulated 0.163, formula 0.157
  P(4) simulated 0.037, formula 0.039
mean pair number: simulated 1.731, formula 1.727
half-ring height variance: simulated 0.883, formula 0.864 rows^2
terrace width = 20 nm; film growth rate = 10.8 nm/min
temperature = 700 K; kT = 0.0603 eV
kink energy 0.4 eV: thermal/driven kink density = 0.311
kink energy 0.5 eV: thermal/driven kink density = 0.059
share of advance laid down by nuclei of one unit = 0.42 %
mean kink lifetime = 12.5 ms; mean path = 50.0 nm
spread of that path by random attachment = 4.6 nm
TiCl4 pressure = 0.01 Torr; impingement = 9641 1/(nm^2 s)
TiN units built in = 9.43 1/(nm^2 s); fraction of impingement = 0.098 %
uptake of one kink = 9434 units/s
usable fraction 0.1: radius of area feeding a kink = 1.76 nm
rms edge displacement between points 1000 nm apart = 0.95 nm
segment of 500 nm with absorbing ends: simulated speed/v = 0.926
verified
```
